**Tilt of a coherent film on a miscut substrate**

The program tests $\tan\tau=\varepsilon_\perp\tan\alpha$, where $\alpha$ is the miscut, $\tau$ the tilt of the film planes away from the surface normal, and $\varepsilon_\perp=p/d_s-1$. Here $p$ is the film plane spacing measured along the substrate plane normal and $d_s$ is the substrate spacing. For 200 random coherent distortions it asserts this law, the tilt direction and the equivalent sine law; the largest errors printed are below $2\times10^{-16}$. It also asserts that finite-strain elasticity agrees with the small-miscut formula within 1 %, that the derived miscut coefficient matches a numerical solution, and that the unmodified law fails for a half-relaxed film whose surface lattice is stretched uniformly without rotation. A relaxed spring lattice on a stepped substrate must reproduce the predicted mean slope for both signs of misfit, with a ripple that has died out at mid-film. For an InP-like example with 0.5 % misfit and 2° miscut, the output gives a tilt of 76 arcsec. It further shows that about 5 % relaxation by one-sided 60° dislocations would produce a tilt of the same size.

## Numerical check

```python
"""Tilt of a coherent film on a miscut substrate (Nagai tilt).

Result under test: tan(tilt) = eps_perp * tan(miscut), where
  miscut   = angle between substrate plane normal z and surface normal n,
  eps_perp = p/d_s - 1, p = film plane spacing measured along z,
  d_s      = substrate plane spacing (set to 1 in the geometry tests).
Tilt is positive when the film plane normal turns away from n.
The film lattice is F times the substrate lattice; coherence means that
F leaves all vectors lying in the surface unchanged.
Lengths are in nm and elastic constants in GPa, unless stated otherwise.
"""
import numpy as np
from scipy import constants, optimize
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve

I3 = np.eye(3)


def surface_normal(miscut, azimuth):
    return np.array([np.sin(miscut) * np.cos(azimuth),
                     np.sin(miscut) * np.sin(azimuth), np.cos(miscut)])


def film_planes(F):
    """Lateral part of the plane normal (z part = 1), p and true spacing."""
    m = np.cross(F[:, 0], F[:, 1])
    rise = m @ F[:, 2]
    return m[:2] / m[2], rise / m[2], rise / np.linalg.norm(m)


def tan_tilt(F, azimuth):
    lateral = film_planes(F)[0]
    return -(lateral @ np.array([np.cos(azimuth), np.sin(azimuth)]))


# ---- Exact geometry: random, large, coherent distortions ----
rng = np.random.default_rng(4)
worst_law = 0.0
worst_sine = 0.0
for trial in range(200):
    alpha = rng.uniform(0.02, 0.4)
    phi = rng.uniform(0, 2 * np.pi)
    n = surface_normal(alpha, phi)
    t1 = np.cross(n, [0.3, 0.5, -0.2])
    t2 = np.cross(n, t1)
    before = np.column_stack([t1, t2, n])
    after = np.column_stack([t1, t2, n + rng.uniform(-0.1, 0.1, 3)])
    F = after @ np.linalg.inv(before)
    lateral, p, d_film = film_planes(F)
    e = np.array([np.cos(phi), np.sin(phi)])
    worst_law = max(worst_law, np.max(np.abs(
        lateral + (p - 1) * np.tan(alpha) * e)))
    m_unit = np.append(lateral, 1.0)
    m_unit /= np.linalg.norm(m_unit)
    sine_film = np.linalg.norm(np.cross(m_unit, n))
    worst_sine = max(worst_sine, abs(sine_film - d_film * np.sin(alpha)))
assert worst_law < 1e-11
assert worst_sine < 1e-11

# ---- Example inputs (rough InP-like values, chosen misfit) ----
a_sub = 0.587
C11, C12, C44 = 100.0, 56.0, 46.0
misfit = 0.005
miscut_deg = 2.0
alpha = miscut_deg * constants.degree
phi = np.pi / 4
thickness = 15.0
wafer = 350e3
d_expansion = 1e-6
T_growth, T_room = 900.0, 300.0

C = np.zeros((3, 3, 3, 3))
for i in range(3):
    for j in range(3):
        C[i, i, j, j] += C12
        C[i, j, i, j] += C44
        C[i, j, j, i] += C44
    C[i, i, i, i] += C11 - C12 - 2 * C44


def linear_b(n, f):
    """Jump vector b of F = 1 + b n^T for a traction-free surface."""
    gamma = np.einsum('ijkl,j,l->ik', C, n, n)
    return np.linalg.solve(gamma, f * (C11 + 2 * C12) * n)


def finite_strain_b(n, f):
    """Same, from finite strain measured from the unstrained film."""
    def traction(b):
        Fe = (I3 + np.outer(b, n)) / (1 + f)
        E = 0.5 * (Fe.T @ Fe - I3)
        return Fe @ np.einsum('ijkl,kl->ij', C, E) @ n
    b = optimize.fsolve(traction, linear_b(n, f), xtol=1e-12)
    assert np.max(np.abs(traction(b))) < 1e-8
    return b


n = surface_normal(alpha, phi)
eps_flat = misfit * (1 + 2 * C12 / C11)
tan_simple = eps_flat * np.tan(alpha)
tan_linear = tan_tilt(I3 + np.outer(linear_b(n, misfit), n), phi)
tan_finite = tan_tilt(I3 + np.outer(finite_strain_b(n, misfit), n), phi)
b_flat = finite_strain_b(np.array([0.0, 0.0, 1.0]), misfit)
assert abs(b_flat[2] / eps_flat - 1) < 0.01      # differs at order misfit
assert abs(tan_finite / tan_simple - 1) < 0.01   # order misfit, miscut^2
b_neg = finite_strain_b(n, -misfit)
tan_negative = tan_tilt(I3 + np.outer(b_neg, n), phi)
assert abs(tan_negative / tan_simple + 1) < 0.01

kappa = C44 / C11 + (C12 + C44) * (C11 - C12 - C44) / (C11 * C44)
kappa_numeric = (1 - tan_linear / tan_simple) / np.sin(alpha) ** 2
assert abs(kappa_numeric / kappa - 1) < 0.01

# ---- Half-relaxed film, surface lattice stretched uniformly without
# rotation: the coherent formula must fail for this case ----
q = 1 + misfit / 2
left = (1 + misfit) / q - 1
F_half = q * (I3 + np.outer(finite_strain_b(n, left), n))
tan_half = tan_tilt(F_half, phi)
p_half = film_planes(F_half)[1]
ratio_half = tan_half / ((p_half - 1) * np.tan(alpha))
assert ratio_half < 0.8
half_simple = left * (1 + 2 * C12 / C11) * np.tan(alpha)
assert abs(tan_half / half_simple - 1) < 0.01

# ---- Ball-and-spring film on a rigid stepped substrate (2D) ----
HALF = [(1, 0), (0, 1), (1, 1), (1, -1)]
ALL = HALF + [(-i, -j) for i, j in HALF]


def stiffness(v):
    return 2.0 if v[0] * v[1] == 0 else 1.0      # elastically isotropic


def relax_lattice(f, N, M):
    """N columns per terrace, M film layers; one step down per period."""
    def site(i, j):
        m = i // N
        return i - m * N, j + m
    count = N * M
    first, second, vec, rest, k = [], [], [], [], []
    for i in range(N):
        for j in range(1, M + 1):
            for v in ALL:
                bi, bj = site(i + v[0], j + v[1])
                if bj > M or (bj > 0 and v not in HALF):
                    continue
                first.append(i * M + j - 1)
                second.append(bi * M + bj - 1 if bj > 0 else count)
                vec.append(v)
                rest.append(np.hypot(*v) * (1 + f))
                k.append(stiffness(v))
    first, second = np.array(first), np.array(second)
    vec, rest = np.array(vec, float), np.array(rest)
    root_k = np.sqrt(np.array(k))
    row = np.arange(len(first))
    u = np.zeros((count + 1, 2))                 # last entry: substrate
    for iteration in range(60):
        d = vec + u[second] - u[first]
        length = np.linalg.norm(d, axis=1)
        g = d / length[:, None] * root_k[:, None]
        data = np.concatenate([-g[:, 0], -g[:, 1], g[:, 0], g[:, 1]])
        cols = np.concatenate([2 * first, 2 * first + 1,
                               2 * second, 2 * second + 1])
        J = coo_matrix((data, (np.tile(row, 4), cols)),
                       shape=(len(row), 2 * count + 2)).tocsc()
        J = J[:, :2 * count]
        residual = root_k * (length - rest)
        step = spsolve((J.T @ J).tocsc(), -(J.T @ residual))
        u[:count] += step.reshape(count, 2)
        if np.max(np.abs(step)) < 1e-11:
            break
    assert np.max(np.abs(step)) < 1e-11

    def row_slopes(j):
        pos = []
        for i in range(N + 1):
            bi, bj = site(i, j)
            pos.append(np.array([i, j]) + u[bi * M + bj - 1])
        diff = np.diff(np.array(pos), axis=0)
        total = diff.sum(axis=0)
        return diff[:, 1] / diff[:, 0], total[1] / total[0]
    return row_slopes


def uniform_b(f, normal):
    """b of a uniformly strained spring lattice with free surface."""
    def force(b):
        F = np.eye(2) + np.outer(b, normal)
        total = np.zeros(2)
        for v in HALF:
            w = F @ np.array(v, float)
            r = np.linalg.norm(w)
            total += (stiffness(v) * (r - np.hypot(*v) * (1 + f))
                      * w / r * (np.array(v) @ normal))
        return total
    b = optimize.fsolve(force, f * normal, xtol=1e-12)
    assert np.max(np.abs(force(b))) < 1e-9
    return b


N, M = 12, 48
lattice_misfit = 0.01
lattice_out = {}
for f in (lattice_misfit, -lattice_misfit):
    slopes = relax_lattice(f, N, M)
    local, mean = slopes(M // 2)
    eps_lattice = uniform_b(f, np.array([0.0, 1.0]))[1]
    nv = np.array([1.0, N]) / np.hypot(1, N)
    bv = uniform_b(f, nv)
    predicted = bv[1] * nv[0] / (1 + bv[0] * nv[0])
    assert abs(mean / predicted - 1) < 2e-3      # residual step ripple
    assert abs(mean / (eps_lattice / N) - 1) < 0.02   # order miscut^2
    ripple = {j: np.ptp(slopes(j)[0]) / abs(mean)
              for j in (1, N // 2, N, 2 * N)}
    assert ripple[1] > 0.5 and ripple[2 * N] < 0.01
    lattice_out[f] = (eps_lattice, mean, ripple)

# ---- Sizes for the example ----
step_height = a_sub / 2
terrace = step_height / np.tan(alpha)
gain = eps_flat * step_height
assert abs(gain / terrace / tan_simple - 1) < 1e-12
tilt = np.arctan(tan_simple)
misfit_hot = misfit + d_expansion * (T_growth - T_room)
tilt_hot = np.arctan(misfit_hot * (1 + 2 * C12 / C11) * np.tan(alpha))

# 60-degree dislocation, line along [1,-1,0]
burgers = a_sub / 2 * np.array([1.0, 0.0, 1.0])
line = np.array([1.0, -1.0, 0.0]) / np.sqrt(2)
across = np.array([1.0, 1.0, 0.0]) / np.sqrt(2)
b_size = np.linalg.norm(burgers)
b_edge = burgers @ across
cos_line = burgers @ line / b_size
nu = C12 / (C11 + C12)
biaxial = C11 + C12 - 2 * C12 ** 2 / C11
shear = biaxial * (1 - nu) / (2 * (1 + nu))


def net_force(h):
    tension = (shear * b_size ** 2 * (1 - nu * cos_line ** 2)
               / (4 * np.pi * (1 - nu)) * (np.log(h / b_size) + 1))
    return biaxial * misfit * h * b_edge - tension


h_critical = optimize.brentq(net_force, 2 * b_size, 1e4)
assert thickness < h_critical
relaxed_equal = tan_simple / (misfit * burgers[2] / b_edge)

arc = constants.arcsec
eps_l, slope_l, ripple_l = lattice_out[lattice_misfit]
slope_minus = lattice_out[-lattice_misfit][1]
print("EXACT GEOMETRY, 200 random coherent films")
print(f"largest error of tilt law: {worst_law:.1e}")
print(f"largest error of sine law: {worst_sine:.1e}")
print("EXAMPLE INPUTS (rough InP-like values)")
print(f"substrate lattice constant: {a_sub:.3f} nm")
print(f"C11, C12, C44: {C11:.0f}, {C12:.0f}, {C44:.0f} GPa")
print(f"misfit f: {100 * misfit:.2f} %")
print(f"miscut towards [110]: {miscut_deg:.1f} deg")
print(f"tan(miscut): {np.tan(alpha):.5f}")
print(f"film thickness: {thickness:.0f} nm")
print("EXAMPLE RESULTS")
print(f"step height a/2: {step_height:.4f} nm")
print(f"terrace length: {terrace:.2f} nm")
print(f"perpendicular mismatch: {100 * eps_flat:.3f} %")
print(f"height gained per step: {1000 * gain:.3f} pm")
print(f"tan(tilt), simple formula: {tan_simple:.4e}")
print(f"tilt: {tilt / constants.degree:.4f} deg")
print(f"tilt: {tilt / arc:.1f} arcsec")
print(f"tan(tilt), linear elasticity on n: {tan_linear:.4e}")
print(f"tan(tilt), finite strain: {tan_finite:.4e}")
print(f"tan(tilt), finite strain, f reversed: {tan_negative:.4e}")
print("NEGLECTED EFFECTS")
print(f"kappa, formula: {kappa:.4f}")
print(f"kappa, numerical: {kappa_numeric:.4f}")
print(f"miscut correction: {100 * (tan_linear/tan_simple-1):.3f} %")
print(f"finite-strain change: {100 * (tan_finite/tan_linear-1):.2f} %")
print(f"assumed expansion difference: {d_expansion:.1e} 1/K")
print(f"growth, room temperature: {T_growth:.0f}, {T_room:.0f} K")
print(f"misfit at growth: {100 * misfit_hot:.2f} %")
print(f"tilt at growth: {tilt_hot / arc:.1f} arcsec")
print(f"wafer thickness: {wafer / 1000:.0f} um")
print(f"film/wafer thickness ratio: {thickness / wafer:.1e}")
print(f"film thickness/terrace length: {thickness / terrace:.2f}")
print(f"Burgers vector length: {b_size:.4f} nm")
print(f"its in-plane edge part: {b_edge:.4f} nm")
print(f"its part along z: {burgers[2]:.4f} nm")
print(f"Poisson ratio, shear modulus: {nu:.3f}, {shear:.1f} GPa")
print(f"biaxial modulus: {biaxial:.1f} GPa")
print(f"critical thickness: {h_critical:.1f} nm")
print(f"relaxation for equal tilt: {100 * relaxed_equal:.2f} %")
print(f"half-relaxed film, tan(tilt): {tan_half:.4e}")
print(f"half-relaxed, true/unmodified formula: {ratio_half:.3f}")
print("SPRING LATTICE ON STEPPED SUBSTRATE")
print(f"columns per terrace, film layers: {N}, {M}")
print(f"misfit: {100 * lattice_misfit:.1f} %")
print(f"perpendicular mismatch, flat film: {100 * eps_l:.4f} %")
print(f"simple formula for slope: {eps_l / N:.4e}")
print(f"relaxed slope, mid-film: {slope_l:.4e}")
print(f"relaxed slope, misfit reversed: {slope_minus:.4e}")
for j, value in ripple_l.items():
    print(f"slope ripple/mid-film mean slope, layer {j}: {value:.2e}")
print("no test failed")
```

Output:

```
EXACT GEOMETRY, 200 random coherent films
largest error of tilt law: 9.7e-17
largest error of sine law: 1.7e-16
EXAMPLE INPUTS (rough InP-like values)
substrate lattice constant: 0.587 nm
C11, C12, C44: 100, 56, 46 GPa
misfit f: 0.50 %
miscut towards [110]: 2.0 deg
tan(miscut): 0.03492
film thickness: 15 nm
EXAMPLE RESULTS
step height a/2: 0.2935 nm
terrace length: 8.40 nm
perpendicular mismatch: 1.060 %
height gained per step: 3.111 pm
tan(tilt), simple formula: 3.7016e-04
tilt: 0.0212 deg
tilt: 76.4 arcsec
tan(tilt), linear elasticity on n: 3.6997e-04
tan(tilt), finite strain: 3.6895e-04
tan(tilt), finite strain, f reversed: -3.7102e-04
NEGLECTED EFFECTS
kappa, formula: 0.4157
kappa, numerical: 0.4168
miscut correction: -0.051 %
finite-strain change: -0.28 %
assumed expansion difference: 1.0e-06 1/K
growth, room temperature: 900, 300 K
misfit at growth: 0.56 %
tilt at growth: 85.5 arcsec
wafer thickness: 350 um
film/wafer thickness ratio: 4.3e-05
film thickness/terrace length: 1.78
Burgers vector length: 0.4151 nm
its in-plane edge part: 0.2075 nm
its part along z: 0.2935 nm
Poisson ratio, shear modulus: 0.359, 22.0 GPa
biaxial modulus: 93.3 GPa
critical thickness: 22.0 nm
relaxation for equal tilt: 5.23 %
half-relaxed film, tan(tilt): 1.8427e-04
half-relaxed, true/unmodified formula: 0.677
SPRING LATTICE ON STEPPED SUBSTRATE
columns per terrace, film layers: 12, 48
misfit: 1.0 %
perpendicular mismatch, flat film: 1.3333 %
simple formula for slope: 1.1111e-03
relaxed slope, mid-film: 1.1033e-03
relaxed slope, misfit reversed: -1.1035e-03
slope ripple/mid-film mean slope, layer 1: 4.45e+00
slope ripple/mid-film mean slope, layer 6: 5.50e-01
slope ripple/mid-film mean slope, layer 12: 4.08e-02
slope ripple/mid-film mean slope, layer 24: 2.93e-04
no test failed
```
